**Second-order inverse-charge expansion for two-electron donors**

The program evaluates \(I(Z)=Z^2/2-5Z/8-e_2\), the last electron's binding at central charge \(Z\) in effective hartrees, where \(e_2\) is the second-order energy coefficient. It asserts the hand bound \(e_2\le-1459/9984\) and agreement within \(5\times10^{-5}\) between a correlated-polynomial calculation and a sum over angular momenta. The third-order coefficient \(e_3\) is compared with the odd part of the energy as a function of repulsion strength. Variational reference energies are tested by basis enlargement and against coupled cluster in a finite Gaussian basis, which lies less than 0.001 hartree above them. The ratio of two-electron to one-electron density at the centre is also compared with the Gaussian calculation. The output gives second-order errors of 0.134 meV (17.7 %) for \(Z=1\) and 0.107 meV (0.44 %) for \(Z=2\), with mass \(0.10\,m_0\) and dielectric constant 10. For the same parameters the program also prints the first-order central-cell shift for an example well, a rough nonparabolic scale that the actual shift may exceed several times, and the thermal energy. The binding with the dielectric constant set to 7 throughout is printed too, but it does not give the size of the lattice effect, because the fixed donor charge stays statically screened.

## Check in Python

```python
"""Inverse-charge expansion for two electrons bound to an isotropic donor.

Result under test, in effective hartrees (Ha*) and effective Bohr radii (a*):
    E2(Z) = -Z^2 + 5 Z/8 + e2 + e3/Z + ...
    I(Z)  = -Z^2/2 - E2(Z) = Z^2/2 - 5 Z/8 - e2 + ...
Z: central charge; E2: two-electron singlet ground energy;
I: binding energy of the last electron; e2, e3: perturbation coefficients.
Coordinates: s = r1 + r2, t = r1 - r2, u = |r1 - r2| (vector distance).
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, solve_triangular
from scipy.special import gamma, eval_genlaguerre, zeta
from pyscf import gto, scf, cc


def integral(a, b, c):
    """Integral of s^a t^b u^c exp(-2s) over 0 < t < u < s, b even."""
    n = a + b + c
    return gamma(n + 3.0) / (2.0 ** (n + 3) * (b + 1.0) * (b + c + 2.0))


def correlated_matrices(order):
    """Matrices for f*psi0, f = s^i t^p u^k, psi0 = exp(-s)/pi."""
    powers = np.array([(i, 2 * j, k) for i in range(order + 1)
                       for j in range(order // 2 + 1)
                       for k in range(order + 1) if i + 2 * j + k <= order])
    i, p, k = powers.T
    a, b, c = (np.add.outer(x, x) for x in (i, p, k))
    J = integral
    overlap = J(a + 2, b, c + 1) - J(a, b + 2, c + 1)
    repulsion = J(a + 2, b, c) - J(a, b + 2, c)
    attraction = 4 * J(a + 1, b, c + 1)
    gradient = (np.outer(i, i) * (J(a, b, c + 1) - J(a - 2, b + 2, c + 1))
                + np.outer(p, p) * (J(a + 2, b - 2, c + 1) - J(a, b, c + 1))
                + np.outer(k, k) * (J(a + 2, b, c - 1) - J(a, b + 2, c - 1))
                + (np.outer(i, k) + np.outer(k, i))
                * (J(a, b, c + 1) - J(a, b + 2, c - 1))
                + (np.outer(p, k) + np.outer(k, p))
                * (J(a + 2, b, c - 1) - J(a, b, c + 1)))
    density_norm = overlap[0, 0]
    raw = [m / density_norm for m in (overlap, repulsion, attraction, gradient)]
    scale = 1 / np.sqrt(np.diag(raw[0]))
    return powers, raw, [m * np.outer(scale, scale) for m in raw]


def unequal_matrices(split, powers):
    """Orthonormal functions s^i t^p u^k exp(-s) cosh(split*t), by quadrature.

    Inner and outer electron decay as 1 + split and 1 - split.
    Functions are ordered by degree, so smaller bases are leading blocks.
    """
    order = np.argsort(powers.sum(axis=1), kind="stable")
    i, p, k = powers[order].T
    x, wx = np.polynomial.laguerre.laggauss(40)
    r, wr = x / 1.4, wx * np.exp(x) / 1.4
    y, wy = np.polynomial.legendre.leggauss(20)
    y, wy = (y + 1) / 2, wy / 2
    s, a, b = (q.ravel() for q in np.meshgrid(r, y, y, indexing="ij"))
    u = s * a
    t = u * b
    weight = (wr[:, None, None] * wy[:, None] * wy).ravel() * s * u
    measure = weight * u * (s ** 2 - t ** 2)
    sc, tc, uc = s[:, None], t[:, None], u[:, None]
    F = (sc ** i * tc ** p * uc ** k
         * np.exp(-sc) * np.cosh(split * tc))
    slopes = [F * (i / sc - 1), F * (p / tc + split * np.tanh(split * tc)),
              F * k / uc]
    scale = 1 / np.sqrt(measure @ F ** 2)
    triangle = np.linalg.qr(np.sqrt(measure)[:, None] * F * scale, mode="r")
    C = scale[:, None] * solve_triangular(triangle, np.eye(len(i)))
    F = F @ C
    Fs, Ft, Fu = (q @ C for q in slopes)

    def product(w, left, right):
        return (left.T * w) @ right

    cross = (product(weight * s * (u ** 2 - t ** 2), Fu, Fs)
             + product(weight * t * (s ** 2 - u ** 2), Fu, Ft))
    kinetic = sum(product(measure, q, q) for q in (Fs, Ft, Fu))
    kinetic = kinetic + cross + cross.T
    attraction = product(4 * weight * s * u, F, F)
    repulsion = product(weight * (s ** 2 - t ** 2), F, F)
    rc = r[:, None]
    centre = (rc ** (i + p + k) * np.exp(-rc) * np.cosh(split * rc)) @ C
    density = 4 / np.pi * product(wr * r ** 2, centre, centre)
    return kinetic, attraction, repulsion, density


def reference(Z, sets, small):
    """Energy and total central density in the smaller and full basis."""
    def solve(split, exponent, size):
        T, N, U, D = (m[:size, :size] for m in sets[split])
        energy, vectors = eigh(exponent ** 2 * T + exponent * (U - Z * N))
        v = vectors[:, 0]
        return energy[0], exponent ** 3 * v @ D @ v

    trials = [(solve(g, x, small)[0], g, x) for g in sets
              for x in Z * np.linspace(0.5, 1.2, 15)]
    _, split, exponent = min(trials)
    full = len(sets[split][0])
    decay = exponent * (1 + split), exponent * (1 - split)
    return solve(split, exponent, small), solve(split, exponent, full), decay


def partial_wave(l, count=18):
    """Explicit second-order sum over pairs of radial pseudostates."""
    beta = 1 + 0.5 * l
    x, wx = np.polynomial.legendre.leggauss(200)
    r, wr = 50 / beta * (x + 1), 50 / beta * wx
    y, wy = np.polynomial.legendre.leggauss(60)
    y, wy = (y + 1) / 2, wy / 2
    n = np.arange(count)
    norm = np.sqrt(gamma(n + 1.0) * (2 * beta) ** (2 * l + 3)
                   / gamma(n + 2 * l + 3.0))

    def radial(q):
        q = q[..., None]
        return (norm * q ** (l + 1) * np.exp(-beta * q)
                * eval_genlaguerre(n, 2 * l + 2, 2 * beta * q))

    phi = radial(r)
    q = r[:, None]
    lower = np.zeros_like(phi)
    lower[:, 1:] = eval_genlaguerre(n[1:] - 1, 2 * l + 3, 2 * beta * q)
    slope = (phi * ((l + 1) / q - beta)
             - 2 * beta * norm * q ** (l + 1) * np.exp(-beta * q) * lower)
    potential = l * (l + 1) / (2 * r ** 2) - 1 / r
    H = (slope.T * wr) @ slope / 2 + (phi.T * (wr * potential)) @ phi
    energy, C = eigh(H)
    inner_r = r[:, None] * y
    inner = radial(inner_r) * (2 * inner_r * np.exp(-inner_r))[..., None]
    inner = np.einsum("x,rxn->rn", wy * y ** l, inner)
    outer = phi * (2 * r * np.exp(-r))[:, None]
    M = (outer.T * wr) @ inner
    R = C.T @ (M + M.T) @ C
    gap = energy[:, None] + energy[None, :] + 1
    terms = R ** 2
    if l == 0:
        terms[0, 0] = 0
        gap[0, 0] = 1
    return -np.sum(terms / gap) / (2 * l + 1), abs(R[0, 0])


# Perturbation coefficients from the correlated trial functions
powers, raw, (S, U, N, G) = correlated_matrices(6)
V = U - 5 / 8 * S
c = np.zeros(len(S))
c[1:] = np.linalg.solve(G[1:, 1:], -V[1:, 0])
e2 = c @ V[:, 0]
c[0] = -S[0, 1:] @ c[1:]
e3 = c @ V @ c

# Small trial spaces that can be worked by hand
find = {tuple(row): n for n, row in enumerate(powers)}
pick = [find[(1, 0, 0)], find[(0, 0, 1)]]
K_small = raw[3][np.ix_(pick, pick)]
v_small = (raw[1] - 5 / 8 * raw[0])[pick, 0]
bound_su = -v_small @ np.linalg.solve(K_small, v_small)
bound_s = -v_small[0] ** 2 / K_small[0, 0]
assert np.allclose(K_small, [[1, 5 / 8], [5 / 8, 1]], atol=1e-10)
assert np.allclose(v_small, [-5 / 16, -47 / 128], atol=1e-10)
assert abs(bound_su + 1459 / 9984) < 1e-10
assert e2 < bound_su < bound_s

# Independent sum over angular momenta, with two-term tail extrapolation
l_max = 7
waves, first = zip(*(partial_wave(l) for l in range(l_max + 1)))
h = np.array([l_max - 0.5, l_max + 0.5])
tail_fit = np.linalg.solve(np.column_stack((h ** -4, h ** -6)), waves[-2:])
tail = tail_fit @ [zeta(4, l_max + 1.5), zeta(6, l_max + 1.5)]
e2_waves = sum(waves) + tail
assert abs(first[0] - 5 / 8) < 1e-8
# finite radial sets and the extrapolated tail limit this comparison
assert abs(e2_waves - e2) < 5e-5

# Third coefficient from the odd part of the energy in the coupling strength
coupling = 0.2
levels = [eigh(G - S + g * U, S, eigvals_only=True, subset_by_index=[0, 0])[0]
          for g in (coupling, -coupling)]
e3_odd = ((levels[0] - levels[1]) / 2 - 5 / 8 * coupling) / coupling ** 3
# the fifth-order term remains in the difference
assert abs(e3_odd - e3) < 2e-4

# Reference basis: several ratios of inner to outer decay
sets = {g: unequal_matrices(g, powers) for g in (0.0, 0.2, 0.35, 0.5)}
T0, N0, U0, _ = sets[0.0]
# equal exponents must reproduce the closed-form integrals
assert abs(eigh(T0 - N0 + coupling * U0)[0][0] - levels[0]) < 2e-6
small = int(np.sum(powers.sum(axis=1) <= 5))

# Reference energies and independent Gaussian-basis coupled cluster
E_ref, contact, E_cc, decay, change = {}, {}, {}, {}, {}
for Z, atom, charge in ((1, "H", -1), (2, "He", 0)):
    less, full, decay[Z] = reference(Z, sets, small)
    E_ref[Z], contact[Z] = full
    change[Z] = less[0] - full[0]
    assert abs(change[Z]) < 3e-5
    assert abs(contact[Z] - less[1]) < 4e-3 * Z ** 3
    mol = gto.M(atom=atom + " 0 0 0", charge=charge, basis="aug-cc-pv5z",
                verbose=0)
    mf = scf.RHF(mol).run(conv_tol=1e-10)
    solver = cc.CCSD(mf)
    solver.max_cycle = 100
    solver.kernel()
    assert mf.converged and solver.converged
    E_cc[Z] = solver.e_tot
    # Gaussian basis incompleteness leaves the energy slightly too high
    assert 0 < E_cc[Z] - E_ref[Z] < 1e-3
    dm = mf.mo_coeff @ solver.make_rdm1() @ mf.mo_coeff.T
    ao = mol.eval_gto("GTOval_sph", np.zeros((1, 3)))[0]
    one_orbital = eigh(mf.get_hcore(), mf.get_ovlp())[1][:, 0]
    ratio_cc = (ao @ dm @ ao) / (ao @ one_orbital) ** 2
    ratio_ref = contact[Z] / (Z ** 3 / np.pi)
    # the missing Gaussian cusp cancels only in part from the ratio
    assert abs(ratio_cc / ratio_ref - 1) < 0.015

I_ref = {Z: -Z ** 2 / 2 - E_ref[Z] for Z in (1, 2)}
I_0 = {Z: Z ** 2 / 2 for Z in (1, 2)}
I_1 = {Z: I_0[Z] - 5 * Z / 8 for Z in (1, 2)}
I_2 = {Z: I_1[Z] - e2 for Z in (1, 2)}
error = {Z: I_2[Z] - I_ref[Z] for Z in (1, 2)}
relative = {Z: error[Z] / I_ref[Z] for Z in (1, 2)}
assert I_1[1] < 0 < I_ref[1] < I_2[1]
assert relative[1] > 10 * relative[2] > 0
assert 1 < error[1] / error[2] < 2

# Example: round parameters in the rough regime of CdTe
mass, eps, eps_fast = 0.10, 10.0, 7.0
phonon, band_gap = 21.0, 1500.0                       # meV
well_depth, well_radius = 5000.0, 0.15                # meV, nm
donors = 1e14                                        # cm^-3
hartree = const.value("Hartree energy in eV") * 1000
bohr = const.value("Bohr radius") * 1e9
Ha = hartree * mass / eps ** 2
a_star = bohr * eps / mass
alpha = (1 / eps_fast - 1 / eps) * np.sqrt(hartree / 2 * mass / phonon)
well = well_depth * 4 * np.pi / 3 * well_radius ** 3 / a_star ** 3
kT = const.k / const.e * 1000

print(f"e2, trial s only: {bound_s:.6f} Ha*")
print(f"e2, trial s and u: {bound_su:.6f} Ha*")
print(f"e2, {len(S)} correlated terms: {e2:.6f} Ha*")
print(f"e2, angular-momentum sum: {e2_waves:.6f} Ha*")
for l in range(3):
    print(f"  part l={l}: {waves[l]:.6f} Ha*")
print(f"  extrapolated tail l>{l_max}: {tail:.6f} Ha*")
print(f"e3: {e3:.5f} Ha*; from odd energy part: {e3_odd:.5f} Ha*")
print(f"m/m0: {mass:.2f}; eps: {eps:.1f}; eps fast: {eps_fast:.1f}")
print(f"Ha*: {Ha:.3f} meV; a*: {a_star:.3f} nm")
for Z in (1, 2):
    print(f"Z={Z} trial decays: {decay[Z][0]:.2f}, {decay[Z][1]:.2f} 1/a*")
    print(f"Z={Z} basis change {small} to {len(S)}: {change[Z]:.1e} Ha*")
    print(f"Z={Z} reference E2: {E_ref[Z]:.5f} Ha*")
    print(f"Z={Z} coupled-cluster E2: {E_cc[Z]:.5f} Ha*")
    print(f"Z={Z} I order 0: {I_0[Z]:.5f} Ha*")
    print(f"Z={Z} I order 1: {I_1[Z]:.5f} Ha*")
    print(f"Z={Z} I order 2: {I_2[Z]:.5f} Ha* = {I_2[Z]*Ha:.3f} meV")
    print(f"Z={Z} I reference: {I_ref[Z]:.5f} Ha* = {I_ref[Z]*Ha:.3f} meV")
    print(f"Z={Z} error: {error[Z]:.5f} Ha* = {error[Z]*Ha:.3f} meV")
    print(f"Z={Z} relative error: {100*relative[Z]:.2f} %")
    print(f"Z={Z} e3/Z alone predicts error: {e3/Z:.5f} Ha*")
    added = contact[Z] - Z ** 3 / np.pi
    print(f"Z={Z} added contact density: {added:.3f} a*^-3")
    print(f"Z={Z} central-cell shift of I: {well*added:.3f} meV")
    one = Z ** 2 / 2 * Ha
    print(f"Z={Z} one-electron binding: {one:.2f} meV")
    print(f"Z={Z} rough nonparabolic scale: {I_ref[Z]*Ha*one/band_gap:.3f} meV")
    fast = I_ref[Z] * Ha * (eps / eps_fast) ** 2
    print(f"Z={Z} I if eps fast replaces eps: {fast:.2f} meV")
    print(f"Z={Z} tail length: {a_star/np.sqrt(2*I_ref[Z]):.1f} nm")
print(f"Error ratio Z=1 to Z=2: {error[1]/error[2]:.2f}")
print(f"Phonon: {phonon:.0f} meV; gap: {band_gap:.0f} meV")
print(f"Polaron coupling: {alpha:.2f}; mass rise: {100*alpha/6:.1f} %")
print(f"Well: {well_depth/1000:.1f} eV, radius {well_radius:.2f} nm")
print(f"kT at 4.2 K: {4.2*kT:.3f} meV; at 300 K: {300*kT:.1f} meV")
print(f"Spacing at {donors:.0e} cm^-3: {donors**(-1/3)*1e7:.0f} nm")
print("tests ok")
```

Printed output:

```
e2, trial s only: -0.097656 Ha*
e2, trial s and u: -0.146134 Ha*
e2, 50 correlated terms: -0.157659 Ha*
e2, angular-momentum sum: -0.157640 Ha*
  part l=0: -0.125327 Ha*
  part l=1: -0.026490 Ha*
  part l=2: -0.003902 Ha*
  extrapolated tail l>7: -0.000110 Ha*
e3: 0.00868 Ha*; from odd energy part: 0.00863 Ha*
m/m0: 0.10; eps: 10.0; eps fast: 7.0
Ha*: 27.211 meV; a*: 5.292 nm
Z=1 trial decays: 0.90, 0.60 1/a*
Z=1 basis change 34 to 50: 8.8e-06 Ha*
Z=1 reference E2: -0.52775 Ha*
Z=1 coupled-cluster E2: -0.52743 Ha*
Z=1 I order 0: 0.50000 Ha*
Z=1 I order 1: -0.12500 Ha*
Z=1 I order 2: 0.03266 Ha* = 0.889 meV
Z=1 I reference: 0.02775 Ha* = 0.755 meV
Z=1 error: 0.00491 Ha* = 0.134 meV
Z=1 relative error: 17.69 %
Z=1 e3/Z alone predicts error: 0.00868 Ha*
Z=1 added contact density: 0.011 a*^-3
Z=1 central-cell shift of I: 0.005 meV
Z=1 one-electron binding: 13.61 meV
Z=1 rough nonparabolic scale: 0.007 meV
Z=1 I if eps fast replaces eps: 1.54 meV
Z=1 tail length: 22.5 nm
Z=2 trial decays: 2.10, 2.10 1/a*
Z=2 basis change 34 to 50: 2.5e-06 Ha*
Z=2 reference E2: -2.90372 Ha*
Z=2 coupled-cluster E2: -2.90320 Ha*
Z=2 I order 0: 2.00000 Ha*
Z=2 I order 1: 0.75000 Ha*
Z=2 I order 2: 0.90766 Ha* = 24.699 meV
Z=2 I reference: 0.90372 Ha* = 24.592 meV
Z=2 error: 0.00394 Ha* = 0.107 meV
Z=2 relative error: 0.44 %
Z=2 e3/Z alone predicts error: 0.00434 Ha*
Z=2 added contact density: 1.074 a*^-3
Z=2 central-cell shift of I: 0.512 meV
Z=2 one-electron binding: 54.42 meV
Z=2 rough nonparabolic scale: 0.892 meV
Z=2 I if eps fast replaces eps: 50.19 meV
Z=2 tail length: 3.9 nm
Error ratio Z=1 to Z=2: 1.25
Phonon: 21 meV; gap: 1500 meV
Polaron coupling: 0.34; mass rise: 5.7 %
Well: 5.0 eV, radius 0.15 nm
kT at 4.2 K: 0.362 meV; at 300 K: 25.9 meV
Spacing at 1e+14 cm^-3: 215 nm
tests ok
```
